# Oscillating polarization tails of an Ising wall with a second-derivative energy: a numerical check

```python
"""
Result under test: a ferroelectric wall with energy per area
    integral of [ f(P) - f(P0) + g P'^2/2 + h P''^2/2 ] dx,   h > 0, g >= 0,
has oscillating tails around P0 when 4 h f''(P0) > g^2 and monotone tails
when 4 h f''(P0) < g^2. In the first case the tail is
    exp(-a x) cos(b x + phase),
    a = sqrt(2 sqrt(f''/h) + g/h)/2,  b = sqrt(2 sqrt(f''/h) - g/h)/2.
Symbols: P polarization, P0 its bulk value, f bulk energy density,
g and h gradient coefficients.
Scaled form: p = P/P0, s = x/ell, ell = (h/f'')^(1/4),
gamma = g/sqrt(h f''); energy unit f'' P0^2 ell; threshold gamma = 2.
Numbers: eV, angstrom, P in e/angstrom^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_bvp
from scipy.optimize import brentq


def tail_rates(curvature, g, h):
    """Decay rate a and wave number b of the oscillating tail."""
    root = 2 * np.sqrt(curvature / h)
    return 0.5 * np.sqrt(root + g / h), 0.5 * np.sqrt(root - g / h)


def quartic(p):
    return (1 - p**2)**2 / 8


def quartic_force(p):
    return (p**3 - p) / 2


def sextic_force(p):
    """Derivative of (1-p^2)^2 (1+p^2)/16, which also has f''(1) = 1."""
    return -p * (1 - p**2) * (1 + 3 * p**2) / 8


def guess_width(gamma):
    """Best width of a tanh trial wall in the quartic potential."""
    return np.sqrt(2 * gamma + np.sqrt(4 * gamma**2 + 9.6))


def solve_wall(gamma, force=quartic_force, length=30.0):
    """Odd wall on the half line from the fourth-order equation."""
    s = np.linspace(0, length, 1500)
    w = guess_width(gamma)
    t = np.tanh(s / w)
    start = np.array([t, (1 - t**2) / w, -2 * t * (1 - t**2) / w**2,
                      (1 - t**2) * (6 * t**2 - 2) / w**3])

    def equation(s, y):
        return np.vstack([y[1], y[2], y[3], gamma * y[2] - force(y[0])])

    def ends(left, right):
        return np.array([left[0], left[2], right[0] - 1, right[1]])

    result = solve_bvp(equation, ends, s, start, tol=1e-9, max_nodes=40000)
    assert result.status == 0, result.message
    assert np.all(result.sol(np.linspace(0.05, length, 2000))[0] > 0)
    return result.sol


def ripples(wall):
    """Positions and heights (p - 1) of the extrema well above solver error."""
    s = np.linspace(0.5, 18, 7001)
    slope = wall(s)[1]
    found = []
    for i in np.where(slope[:-1] * slope[1:] < 0)[0]:
        place = brentq(lambda z: wall(z)[1], s[i], s[i + 1])
        height = wall(place)[0] - 1
        if abs(height) < 1e-6:
            break
        found.append((place, height))
    return np.array(found)


def chain_wall(gamma, step, half_count, on_site):
    """Minimize the discretized energy itself over odd profiles."""
    unit = np.eye(half_count)
    spread = np.vstack([-unit[::-1], np.zeros((on_site, half_count)), unit])
    n = len(spread)
    first = np.diff(np.eye(n + 4), axis=0) / step
    second = np.diff(np.eye(n + 4), n=2, axis=0) / step**2
    stiffness = gamma * first.T @ first + second.T @ second
    s = step * (np.arange(half_count) + (1.0 if on_site else 0.5))
    q = np.tanh(s / guess_width(gamma))
    for _ in range(25):
        p = spread @ q
        padded = np.concatenate([[-1, -1], p, [1, 1]])
        gradient = (stiffness @ padded)[2:-2] + quartic_force(p)
        hessian = stiffness[2:-2, 2:-2] + np.diag((3 * p**2 - 1) / 2)
        q = q - np.linalg.solve(spread.T @ hessian @ spread,
                                spread.T @ gradient)
    assert np.max(np.abs(gradient)) < 1e-7
    p = spread @ q
    padded = np.concatenate([[-1, -1], p, [1, 1]])
    energy = step * (np.sum(quartic(p))
                     + gamma / 2 * np.sum((first @ padded)**2)
                     + np.sum((second @ padded)**2) / 2)
    return s, q, energy, hessian


# Tail exponents: eigenvalues of the first-order system against the formulas
rng = np.random.default_rng(1)
cases = {"complex": 0, "real": 0, "imaginary": 0}
for _ in range(400):
    curv, h_try = rng.uniform(0.3, 3, 2)
    g_try = rng.uniform(-6, 6)
    gap = 4 * h_try * curv - g_try**2
    if abs(gap) < 1e-2:
        continue
    system = np.diag(np.ones(3), 1)
    system[3] = [-curv / h_try, 0, g_try / h_try, 0]
    eig = np.linalg.eigvals(system)
    if gap > 0:
        rate, wave = tail_rates(curv, g_try, h_try)
        assert np.allclose(np.abs(eig.real), rate, atol=1e-6)
        assert np.allclose(np.abs(eig.imag), wave, atol=1e-6)
        cases["complex"] += 1
    elif g_try > 0:
        assert np.max(np.abs(eig.imag)) < 1e-6
        cases["real"] += 1
    else:
        assert np.max(np.abs(eig.real)) < 1e-6
        cases["imaginary"] += 1
assert min(cases.values()) > 10

# Example: rough round values in the regime of Sn2P2(S,Se)6
e = const.e
P0_si = 0.10                                  # C/m^2
P0 = P0_si / e * 1e-20                        # e/angstrom^2
inverse_eps0 = e / const.epsilon_0 * 1e10     # eV angstrom/e^2
susceptibility = 500.0
curvature = inverse_eps0 / susceptibility
g, h = 60.0, 3.0e4
temperature = 250.0
cell = 7.0
background = 10.0
ell = (h / curvature)**0.25
gamma = g / np.sqrt(h * curvature)
a, b = tail_rates(curvature, g, h)

# Nonlinear walls above threshold: spacing and decay of the ripples
wall = solve_wall(gamma)
walls = {0.0: solve_wall(0.0), 1.0: solve_wall(1.0), gamma: wall}
trials = [(gm, w) for gm, w in walls.items()]
trials.append((gamma, solve_wall(gamma, sextic_force)))
worst_spacing = worst_ratio = 0.0
for gm, solution in trials:
    extrema = ripples(solution)
    assert len(extrema) >= 2
    rate, wave = tail_rates(1.0, gm, 1.0)
    spacing = extrema[-1, 0] - extrema[-2, 0]
    ratio = -extrema[-1, 1] / extrema[-2, 1]
    worst_spacing = max(worst_spacing, abs(spacing * wave / np.pi - 1))
    worst_ratio = max(worst_ratio, abs(ratio * np.exp(np.pi * rate / wave) - 1))
# remaining difference: terms quadratic in the ripple height
assert worst_spacing < 0.02 and worst_ratio < 0.02

# Close to threshold on either side, and the slow rate below it
faint = ripples(solve_wall(1.6))
assert len(faint) >= 1 and faint[0, 1] > 1e-6
s_test = np.linspace(0, 14, 3000)
below = solve_wall(2.2)(s_test)
assert np.all(below[0] < 1) and np.all(below[1] > 0)
far = solve_wall(3.0)(15.0)
slow_rate = np.sqrt((3 - np.sqrt(5)) / 2)
assert abs(far[1] / (1 - far[0]) / slow_rate - 1) < 2e-3

# Small h: the tanh wall returns
s_wide = np.linspace(0, 60, 2000)
tanh_gap = np.max(np.abs(solve_wall(20.0, length=100.0)(s_wide)[0]
                         - np.tanh(s_wide / (2 * np.sqrt(20.0)))))
assert tanh_gap < 3e-3

# First integral and stretching identity on the example wall
s_fine = np.linspace(0, 30, 6001)
p, p1, p2, p3 = wall(s_fine)
first_integral = gamma * p1**2 / 2 + p2**2 / 2 - p1 * p3
assert np.max(np.abs(quartic(p) - first_integral)) < 1e-6
bulk_part = 2 * simpson(quartic(p), x=s_fine)
g_part = simpson(gamma * p1**2, x=s_fine)
h_part = simpson(p2**2, x=s_fine)
assert abs(bulk_part - g_part - 3 * h_part) < 1e-6
scaled_energy = bulk_part + g_part + h_part

# The same wall from direct minimization; a local minimum over profiles P(x)
s_grid, p_grid, energy_grid, hessian = chain_wall(gamma, 0.05, 400, 1)
grid_gap = np.max(np.abs(p_grid - wall(s_grid)[0]))
assert grid_gap < 2e-3 and abs(energy_grid / scaled_energy - 1) < 2e-3
modes = np.linalg.eigvalsh(hessian)
assert modes[0] > -1e-5 and modes[1] > 1e-2   # lowest mode: free translation

# Physical results
energy_unit = curvature * P0**2 * ell
sigma = scaled_energy * energy_unit
to_mJ = e * 1e20 * 1e3
extrema = ripples(wall)
crossing = brentq(lambda z: wall(z)[0] - 1, 1.0, extrema[0, 0])
overshoot = extrema[0, 1]

# Neglected effects
_, site_p, site_energy, _ = chain_wall(gamma, cell / ell, 60, 1)
_, bond_p, bond_energy, _ = chain_wall(gamma, cell / ell, 60, 0)
pinning = abs(site_energy - bond_energy) / site_energy
assert pinning < 1e-9
kT = const.k * temperature / e
depolar = inverse_eps0 / background


def stiffness_q(q):
    return curvature + g * q**2 + h * q**4


def angle_averaged(q):
    A = stiffness_q(q)
    return q**2 * np.arctan(np.sqrt(depolar / A)) / np.sqrt(A * depolar)


local_noise = np.sqrt(kT / (2 * np.pi**2)
                      * quad(angle_averaged, 0, np.pi / cell)[0]) / P0
side = 1000.0
plane_sum = quad(lambda q: 1 / stiffness_q(q), 0, np.pi / cell)[0] / np.pi
plane_noise = np.sqrt(kT / side**2 * plane_sum) / P0
wander = np.sqrt(kT / (2 * np.pi * sigma) * np.log(side / ell))
g_threshold = np.sqrt(4 * h * curvature)
curvature_threshold = g**2 / (4 * h)

print("INPUTS (rough, Sn2P2(S,Se)6 regime)")
print(f"P0 = {P0:.5f} e/A^2 = {P0_si * 100:.1f} uC/cm2")
print(f"susceptibility = {susceptibility:.0f}")
print(f"f''(P0) = {curvature:.4f} eV A/e^2")
print(f"g = {g:.1f} eV A^3/e^2 = {g / (e * 1e30):.2e} J m^3/C^2")
print(f"h = {h:.0f} eV A^5/e^2 = {h / (e * 1e50):.2e} J m^5/C^2")
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"cell length = {cell:.1f} A, background eps = {background:.0f}")
print("TAIL")
print(f"4 h f'' = {4 * h * curvature:.0f}, g^2 = {g**2:.0f} eV^2 A^6/e^4")
print(f"4 h f''/g^2 = {4 * h * curvature / g**2:.2f}")
print(f"ell = {ell:.2f} A, gamma = {gamma:.4f}")
print(f"a = {a:.5f} 1/A, b = {b:.5f} 1/A")
print(f"decay length 1/a = {1 / a:.2f} A = {0.1 / a:.2f} nm")
print(f"extremum spacing pi/b = {np.pi / b:.1f} A = {0.1 * np.pi / b:.2f} nm")
print(f"height ratio exp(-pi a/b) = {np.exp(-np.pi * a / b):.5f}")
print("FULL WALL")
print(f"first crossing of P0 at x = {crossing * ell:.1f} A")
for number, (place, height) in enumerate(extrema, 1):
    print(f"extremum {number}: x = {place * ell:.1f} A, "
          f"P/P0 - 1 = {height:.3e}")
print(f"peak P = {P0_si * 100 * (1 + overshoot):.3f} uC/cm2")
print(f"wall energy = {sigma:.3e} eV/A^2 = {sigma * to_mJ:.3f} mJ/m^2")
print(f"shares: f {bulk_part / scaled_energy:.4f}, "
      f"g {g_part / scaled_energy:.4f}, h {h_part / scaled_energy:.4f}")
print("FIRST OVERSHOOT AGAINST DISTANCE FROM THRESHOLD")
print(f"4 h f''/g^2 = {4 / 1.6**2:.2f}: {faint[0, 1]:.2e} P0")
print(f"4 h f''/g^2 = {4 / 1.0**2:.2f}: {ripples(walls[1.0])[0, 1]:.2e} P0")
print(f"4 h f''/g^2 = {4 / gamma**2:.2f}: {overshoot:.2e} P0")
print(f"g = 0: {ripples(walls[0.0])[0, 1]:.2e} P0")
print("CHECKS")
print(f"worst ripple spacing error (last resolved pairs) = {worst_spacing:.1e}")
print(f"worst ripple ratio error (last resolved pairs) = {worst_ratio:.1e}")
print(f"minimized energy vs equation, max dP/P0 = {grid_gap:.1e}")
print(f"distance from tanh at gamma = 20: {tanh_gap:.1e} P0")
print("NEGLECTED EFFECTS")
print(f"lattice chain: overshoot {np.max(site_p) - 1:.3e} (site), "
      f"{np.max(bond_p) - 1:.3e} (bond)")
print(f"lattice chain: wall energy change "
      f"{100 * (site_energy / scaled_energy - 1):.2f} %")
print(f"pinning barrier/wall energy: at most {max(pinning, 1e-12):.0e}")
print(f"local thermal noise of P = {100 * local_noise:.1f} % of P0")
print(f"noise from waves uniform over 100 nm square = {100 * plane_noise:.2f} % of P0")
print(f"wall wandering over 100 nm (sigma as stiffness, no bound charge) = {wander:.1f} A")
print(f"g at threshold = {g_threshold:.1f} eV A^3/e^2, "
      f"{g_threshold / g:.2f} times g")
print(f"f'' at threshold = {curvature_threshold:.4f} eV A/e^2, "
      f"susceptibility {inverse_eps0 / curvature_threshold:.0f}")
print("all tests passed")
```

It prints:

```
INPUTS (rough, Sn2P2(S,Se)6 regime)
P0 = 0.00624 e/A^2 = 10.0 uC/cm2
susceptibility = 500
f''(P0) = 0.3619 eV A/e^2
g = 60.0 eV A^3/e^2 = 3.74e-10 J m^3/C^2
h = 30000 eV A^5/e^2 = 1.87e-27 J m^5/C^2
temperature = 250 K, kT = 0.02154 eV
cell length = 7.0 A, background eps = 10
TAIL
4 h f'' = 43428, g^2 = 3600 eV^2 A^6/e^4
4 h f''/g^2 = 12.06
ell = 16.97 A, gamma = 0.5758
a = 0.04729 1/A, b = 0.03517 1/A
decay length 1/a = 21.14 A = 2.11 nm
extremum spacing pi/b = 89.3 A = 8.93 nm
height ratio exp(-pi a/b) = 0.01463
FULL WALL
first crossing of P0 at x = 71.2 A
extremum 1: x = 89.3 A, P/P0 - 1 = 1.109e-02
extremum 2: x = 178.5 A, P/P0 - 1 = -1.629e-04
extremum 3: x = 267.8 A, P/P0 - 1 = 2.383e-06
peak P = 10.111 uC/cm2
wall energy = 1.397e-04 eV/A^2 = 2.238 mJ/m^2
shares: f 0.5883, g 0.3233, h 0.0883
FIRST OVERSHOOT AGAINST DISTANCE FROM THRESHOLD
4 h f''/g^2 = 1.56: 2.91e-05 P0
4 h f''/g^2 = 4.00: 2.55e-03 P0
4 h f''/g^2 = 12.06: 1.11e-02 P0
g = 0: 4.27e-02 P0
CHECKS
worst ripple spacing error (last resolved pairs) = 4.7e-04
worst ripple ratio error (last resolved pairs) = 1.6e-03
minimized energy vs equation, max dP/P0 = 3.4e-05
distance from tanh at gamma = 20: 4.2e-04 P0
NEGLECTED EFFECTS
lattice chain: overshoot 1.075e-02 (site), 1.073e-02 (bond)
lattice chain: wall energy change -0.19 %
pinning barrier/wall energy: at most 1e-12
local thermal noise of P = 8.7 % of P0
noise from waves uniform over 100 nm square = 0.53 % of P0
wall wandering over 100 nm (sigma as stiffness, no bound charge) = 10.0 A
g at threshold = 208.4 eV A^3/e^2, 3.47 times g
f'' at threshold = 0.0300 eV A/e^2, susceptibility 6032
all tests passed
```
